# Exponential Passivation of Interface Dangling Bonds by Molecular Hydrogen: a program that tests the result

```python
"""Passivation of interface dangling bonds by molecular hydrogen.

Result under test: N(t) = N0 exp(-k c t) for constant H2 concentration c,
one rate constant k, negligible dissociation and no reaction of the freed H.
N: areal density of active bonds (cm^-2), N0: its initial value,
c: H2 concentration in the oxide at the interface (cm^-3), k: cm^3/s.
The program also sizes the effects that this law neglects.
Material parameters are rough typical values for thermal Si/SiO2.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.stats import norm

KB = constants.k / constants.e          # Boltzmann constant, eV/K


def arrhenius(prefactor, barrier, temperature):
    return prefactor * np.exp(-barrier / (KB * temperature))


# Inputs
T = 673.0                # anneal temperature, K
T_use = 400.0            # temperature of use, K
c = 1e17                 # H2 concentration, cm^-3
N0 = 1e12                # initial active bonds, cm^-2
N_target = 1e10          # target density, cm^-2
d_nm = 50.0              # oxide thickness, nm
d = d_nm * 1e-7          # oxide thickness, cm
A_pass, E_pass = 1e-7, 1.5       # cm^3/s, eV
A_diss, E_diss = 1e13, 2.8       # 1/s, eV
A_diff, E_diff = 6e-4, 0.45      # cm^2/s, eV
sigma = 0.06             # standard deviation of passivation barrier, eV

k = arrhenius(A_pass, E_pass, T)
r = k * c
tau = 1 / r
q = arrhenius(A_diss, E_diss, T)
D = arrhenius(A_diff, E_diff, T)
t_target = np.log(N0 / N_target) / r

# Test: master equation for the number of active bonds, one bond at a time
bonds = 30
number = np.arange(bonds + 1)
generator = np.diag(-number.astype(float)) + np.diag(number[1:].astype(float), 1)
start = np.zeros(bonds + 1)
start[-1] = 1.0
for x in (0.2, 1.0, 3.0):                # time in lifetimes
    prob = expm(generator * x) @ start
    mean = number @ prob
    variance = number**2 @ prob - mean**2
    survive = np.exp(-x)
    assert abs(mean - bonds * survive) < 1e-8
    assert abs(variance - bonds * survive * (1 - survive)) < 1e-7

# Test: time to target found by integrating the rate equation


def reached(t, y):
    return y[0] - N_target / N0


reached.terminal = True
run = solve_ivp(lambda t, y: -k * c * y, (0, 20 * tau), [1.0],
                events=reached, rtol=1e-10, atol=1e-13)
assert abs(run.t_events[0][0] / t_target - 1) < 1e-5

# Test: two-state chain with comparable passivation and dissociation rates
for r_test, q_test in ((0.7, 0.3), (1.0, 0.05)):
    chain = np.array([[-r_test, q_test], [r_test, -q_test]])
    floor_test = q_test / (r_test + q_test)
    for t in (0.3, 2.0, 9.0):
        active = (expm(chain * t) @ np.array([1.0, 0.0]))[0]
        formula = floor_test + (1 - floor_test) * np.exp(-(r_test + q_test) * t)
        excess = active - np.exp(-r_test * t)
        assert abs(active - formula) < 1e-12
        assert 0 < excess < q_test / r_test * (1 - np.exp(-r_test * t))
floor = q / (r + q)
t_floor = np.log(r / q) / (r + q)

# Test: H2 diffuses into an initially empty oxide and reacts at the interface.
# Unknowns: relative H2 deficit at the nodes, and ln(N/N0) + r t.
cells = 20
h = d / cells
supply_drop = k * N0 * d / D
fill_delay = d**2 / (2 * D)


def diffusion_reaction(t, y):
    deficit = np.concatenate(([0.0], y[:-1]))
    active = np.exp(y[-1] - r * t)
    change = np.empty_like(y)
    change[:-2] = D * (deficit[:-2] - 2 * deficit[1:-1] + deficit[2:]) / h**2
    inflow = D * (deficit[-2] - deficit[-1]) / h
    change[-2] = 2 / h * (inflow + k * N0 * (1 - deficit[-1]) * active)
    change[-1] = r * deficit[-1]
    return change


check_times = np.array([10.0, 30.0, 60.0])
initial = np.append(np.ones(cells), 0.0)
run = solve_ivp(diffusion_reaction, (0, 60), initial, method="Radau",
                t_eval=check_times, rtol=1e-7, atol=1e-12)
assert run.success
log_shift = run.y[-1]
predicted_shift = supply_drop * (1 - np.exp(-r * check_times)) + r * fill_delay
assert np.allclose(log_shift, predicted_shift, rtol=2e-3, atol=0)

# Test: sealed oxide, where the H2 stock is used up (time in lifetimes)
stock = c * d / N0                       # H2 molecules per initial bond
assert stock < 1
run = solve_ivp(lambda x, y: [-y[0] * y[1], -y[0] * y[1] / stock],
                (0, 60), [1.0, 1.0], method="Radau", rtol=1e-9, atol=1e-12)
sealed_left = run.y[0, -1]
assert abs(sealed_left - (1 - stock)) < 1e-6

# Test: each freed H atom is promptly captured by another active bond
capture = 1e4                            # capture constant times N0, over r
run = solve_ivp(lambda x, y: [-y[0] - capture * y[0] * y[1],
                              y[0] - capture * y[0] * y[1]],
                (0, 1), [1.0, 0.0], method="Radau", rtol=1e-8, atol=1e-11)
captured_left = run.y[0, -1]
# remaining difference is of order 1/capture
assert abs(captured_left - np.exp(-2)) < 3e-4

# Gaussian spread of barriers: average over the population
s = sigma / (KB * T)
z = np.linspace(-10, 10, 4001)
weight = norm.pdf(z) * (z[1] - z[0])


def spread_fraction(t):
    return float(np.sum(weight * np.exp(-r * t * np.exp(-s * z))))


population = norm.ppf((np.arange(200000) + 0.5) / 200000)
barriers = E_pass + sigma * population
for t in (10.0, 60.0, 300.0):
    direct = np.mean(np.exp(-arrhenius(A_pass, barriers, T) * c * t))
    assert abs(direct - spread_fraction(t)) < 1e-5
t_small = 1e-5 * tau
initial_factor = (1 - spread_fraction(t_small)) / (r * t_small)
assert abs(initial_factor / np.exp(s**2 / 2) - 1) < 1e-3
grid = np.linspace(0, 600, 61)
log_fraction = np.log([spread_fraction(t) for t in grid])
slopes = -np.diff(log_fraction) / np.diff(grid)
assert np.all(np.diff(slopes) < 0)       # decay slows down steadily
t_spread = brentq(lambda t: spread_fraction(t) - N_target / N0, 1, 1e4)
assert t_spread > t_target

# Other sizes for the example
rate_ratio = arrhenius(A_pass, E_pass, T + 10) / k
q_use = arrhenius(A_diss, E_diss, T_use)
ten_years = 10 * constants.Julian_year
lost_in_use = -np.expm1(-q_use * ten_years)
device_bonds = N0 * 1e-8                 # bonds in 1 square micrometre
p_target = N_target / N0
device_mean = device_bonds * p_target
device_sd = np.sqrt(device_bonds * p_target * (1 - p_target))

print(f"anneal temperature: {T:.0f} K")
print(f"thermal energy at anneal: {KB * T:.5f} eV")
print(f"H2 concentration c: {c:.1e} cm^-3")
print(f"initial density N0: {N0:.1e} cm^-2")
print(f"oxide thickness: {d_nm:.0f} nm")
print(f"passivation prefactor: {A_pass:.1e} cm^3/s")
print(f"passivation barrier: {E_pass:.2f} eV")
print(f"rate constant k: {k:.4e} cm^3/s")
print(f"decay rate r = k c: {r:.5f} 1/s")
print(f"lifetime tau: {tau:.3f} s")
print(f"half-life: {np.log(2) / r:.3f} s")
print(f"time to {N_target:.1e} cm^-2: {t_target:.2f} s = {t_target / 60:.3f} min")
print("time (s), N single barrier (cm^-2), N with spread (cm^-2)")
for t in (0.0, 10.0, 30.0, 60.0, 120.0):
    print(f"{t:6.0f}  {N0 * np.exp(-r * t):.4e}  {N0 * spread_fraction(t):.4e}")
print(f"barrier spread sigma: {sigma:.2f} eV")
print(f"spread over thermal energy s: {s:.4f}")
print(f"initial rate factor with spread: {initial_factor:.3f}")
print(f"time to target with spread: {t_spread:.1f} s")
print(f"ratio of times, spread to single: {t_spread / t_target:.2f}")
print(f"fraction left after 1800 s, spread: {spread_fraction(1800):.2e}")
print(f"fraction left after 1800 s, single, no floor: {np.exp(-r * 1800):.2e}")
print(f"dissociation prefactor: {A_diss:.1e} 1/s")
print(f"dissociation barrier: {E_diss:.2f} eV")
print(f"dissociation rate at anneal: {q:.3e} 1/s")
print(f"active fraction floor: {floor:.3e}")
print(f"time when decaying part meets floor: {t_floor:.1f} s")
print(f"temperature of use: {T_use:.0f} K")
print(f"fraction dissociated in 10 years of use: {lost_in_use:.2e}")
print(f"H2 diffusion prefactor: {A_diff:.1e} cm^2/s")
print(f"H2 diffusion barrier: {E_diff:.2f} eV")
print(f"H2 diffusivity at anneal: {D:.3e} cm^2/s")
print(f"relative H2 drop at interface, start: {supply_drop:.3e}")
print(f"oxide filling delay: {fill_delay:.3e} s")
print(f"simulated shift of ln N at 60 s: {log_shift[-1]:.4e}")
print(f"predicted shift of ln N at 60 s: {predicted_shift[-1]:.4e}")
print(f"H2 stock in oxide: {c * d:.2e} cm^-2")
print(f"active fraction left, sealed oxide: {sealed_left:.4f}")
print(f"fraction left after one tau, H leaves: {np.exp(-1):.4f}")
print(f"fraction left after one tau, H captured: {captured_left:.4f}")
print(f"rate ratio for 10 K hotter anneal: {rate_ratio:.3f}")
print(f"bonds in 1 um^2 at start: {device_bonds:.0f}")
print(f"bonds in 1 um^2 at target, mean: {device_mean:.0f}")
print(f"bonds in 1 um^2 at target, std deviation: {device_sd:.2f}")
print("no test failed")
```

It prints:

```
anneal temperature: 673 K
thermal energy at anneal: 0.05799 eV
H2 concentration c: 1.0e+17 cm^-3
initial density N0: 1.0e+12 cm^-2
oxide thickness: 50 nm
passivation prefactor: 1.0e-07 cm^3/s
passivation barrier: 1.50 eV
rate constant k: 5.8507e-19 cm^3/s
decay rate r = k c: 0.05851 1/s
lifetime tau: 17.092 s
half-life: 11.847 s
time to 1.0e+10 cm^-2: 78.71 s = 1.312 min
time (s), N single barrier (cm^-2), N with spread (cm^-2)
     0  1.0000e+12  1.0000e+12
    10  5.5706e+11  5.2057e+11
    30  1.7287e+11  2.4779e+11
    60  2.9884e+10  1.2012e+11
   120  8.9304e+08  4.5807e+10
barrier spread sigma: 0.06 eV
spread over thermal energy s: 1.0346
initial rate factor with spread: 1.708
time to target with spread: 276.6 s
ratio of times, spread to single: 3.51
fraction left after 1800 s, spread: 6.48e-05
fraction left after 1800 s, single, no floor: 1.83e-46
dissociation prefactor: 1.0e+13 1/s
dissociation barrier: 2.80 eV
dissociation rate at anneal: 1.077e-08 1/s
active fraction floor: 1.840e-07
time when decaying part meets floor: 265.1 s
temperature of use: 400 K
fraction dissociated in 10 years of use: 1.66e-14
H2 diffusion prefactor: 6.0e-04 cm^2/s
H2 diffusion barrier: 0.45 eV
H2 diffusivity at anneal: 2.560e-07 cm^2/s
relative H2 drop at interface, start: 1.143e-05
oxide filling delay: 4.882e-05 s
simulated shift of ln N at 60 s: 1.3940e-05
predicted shift of ln N at 60 s: 1.3940e-05
H2 stock in oxide: 5.00e+11 cm^-2
active fraction left, sealed oxide: 0.5000
fraction left after one tau, H leaves: 0.3679
fraction left after one tau, H captured: 0.1353
rate ratio for 10 K hotter anneal: 1.460
bonds in 1 um^2 at start: 10000
bonds in 1 um^2 at target, mean: 100
bonds in 1 um^2 at target, std deviation: 9.95
no test failed
```
